# Stretched-exponential nuclear relaxation by random paramagnetic centres without spin diffusion: a numerical check

```python
"""
Result under test: nuclei relaxed directly by randomly placed paramagnetic
centres, each giving the rate C/r^6, without spin diffusion, have the mean
magnetization deficit
    m(t) = 1 - M(t)/M_eq = exp(-(t/tau)^(d/6)),
    1/tau = C * (n * V_d * Gamma(1-d/6))^(6/d).
d: dimension, n: density of centres, V_d: volume of the unit ball,
C: strength of the rate, a: closest distance between nucleus and centre,
D: spin-diffusion coefficient.
For the dipolar rate C0 sin^2(theta) cos^2(theta)/r^6 in three dimensions,
C is replaced by C_eff = C0/9.
Worked example: lengths in nm, times in s.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.special import gamma, gammainc, erfc

rng = np.random.default_rng(12345)


def ball_volume(d):
    return np.pi**(d / 2) / gamma(1 + d / 2)


def inverse_tau(C, n, d):
    return C * (n * ball_volume(d) * gamma(1 - d / 6))**(6 / d)


def core_integral(Ct, a, d):
    """Integral of 1-exp(-Ct/r^6) over r > a, closed form."""
    x = Ct / a**6
    lower_gamma = gamma(1 - d / 6) * gammainc(1 - d / 6, x)
    return ball_volume(d) * (Ct**(d / 6) * lower_gamma
                             + a**d * np.expm1(-x))


# ---- Model parameters and strength of the single-centre rate ----
gamma_I = 5.0e7        # rad/s/T
field = 1.0            # T
tau_c = 1.0e-6         # s
density = 0.01         # nm^-3
closest = 0.5          # nm
gamma_e = const.physical_constants['electron gyromag. ratio'][0]
K = const.mu_0 / (4 * np.pi) * gamma_I * gamma_e * const.hbar * 1e27
omega = gamma_I * field
C0 = 9 / 4 * K**2 * tau_c / (1 + (omega * tau_c)**2)


# ---- Test: single-centre rate from Bloch equations with a jumping S_z ----
def precession_matrix(w):
    """Matrix of dM/dt = M x w."""
    return np.array([[0, w[2], -w[1]],
                     [-w[2], 0, w[0]],
                     [w[1], -w[0], 0]])


def slowest_rate(r, theta):
    unit = np.array([np.sin(theta), 0.0, np.cos(theta)])
    z_axis = np.array([0.0, 0.0, 1.0])
    dipole = K / r**3 * (3 * unit[2] * unit - z_axis)
    jump = 1 / (2 * tau_c)
    eye = np.eye(3)
    up = precession_matrix(omega * z_axis + dipole / 2) - jump * eye
    down = precession_matrix(omega * z_axis - dipole / 2) - jump * eye
    generator = np.block([[up, jump * eye], [jump * eye, down]]) * tau_c
    values = np.linalg.eigvals(generator)
    return -values[np.argmin(abs(values))].real / tau_c


for r, theta in [(1.0, np.pi / 4), (1.0, 1.2), (closest, np.pi / 4)]:
    formula = C0 * (np.sin(theta) * np.cos(theta))**2 / r**6
    # weak-coupling formula: corrections of order (dipole field/field)^2
    assert abs(slowest_rate(r, theta) / formula - 1) < 0.01
rate_bloch = slowest_rate(1.0, np.pi / 4)
rate_formula = C0 / 4

# ---- Test: radial integrals, without and with a closest distance ----
for d in (1, 2, 3):
    for Ct in (0.2, 3.0):
        def shell(r):
            return -d * ball_volume(d) * r**(d - 1) * np.expm1(-Ct / r**6)
        whole = quad(shell, 0, 1)[0] + quad(shell, 1, np.inf)[0]
        closed = ball_volume(d) * gamma(1 - d / 6) * Ct**(d / 6)
        assert abs(whole / closed - 1) < 1e-6
        outer = quad(shell, 0.8, 2)[0] + quad(shell, 2, np.inf)[0]
        assert abs(outer / core_integral(Ct, 0.8, d) - 1) < 1e-6

# ---- Test: explicit random centres around a nucleus, unit density ----
samples, centres = 20000, 150
sampled = {}
for d in (1, 2, 3):
    side = centres**(1 / d)
    position = (rng.random((samples, centres, d)) - 0.5) * side
    r2 = np.sum(position**2, axis=2)
    rates = np.sum(r2**-3.0, axis=1)
    tau_d = 1 / inverse_tau(1.0, 1.0, d)
    for exponent in (0.5, 1.0, 1.5):
        t = tau_d * exponent**(6 / d)
        mean = np.mean(np.exp(-rates * t))
        # tolerance: sampling noise, finite box and finite number of centres
        assert abs(mean - np.exp(-exponent)) < 0.012
        if exponent == 1.0:
            sampled[d] = mean
    if d == 3:
        slow_sampled = np.mean(rates * tau_d < 1)
        cos2 = position[:, :, 2]**2 / r2
        angular_rates = np.sum(cos2 * (1 - cos2) * r2**-3.0, axis=1)
        tau_angular = 1 / inverse_tau(1 / 9, 1.0, 3)
        angular_sampled = np.mean(np.exp(-angular_rates * tau_angular))
slow_formula = erfc(0.5)
assert abs(slow_sampled - slow_formula) < 0.015
assert abs(angular_sampled - np.exp(-1)) < 0.012

# ---- Test: directional averages ----
root_average = quad(lambda c: c * np.sqrt(1 - c * c), 0, 1)[0]
rate_average = quad(lambda c: c**2 * (1 - c**2), 0, 1)[0]
assert abs(root_average - 1 / 3) < 1e-8
assert abs(rate_average - 2 / 15) < 1e-10

# ---- Test: distribution of rates (unit tau) and integrated deficit ----
def rate_density(W):
    return np.exp(-1 / (4 * W)) / (2 * np.sqrt(np.pi) * W**1.5)


for t in (0.3, 1.0, 3.0):
    def weighted(W):
        return rate_density(W) * np.exp(-W * t)
    total = quad(weighted, 0, 1)[0] + quad(weighted, 1, np.inf)[0]
    assert abs(total - np.exp(-np.sqrt(t))) < 1e-6
assert abs(quad(rate_density, 0, 1)[0] - slow_formula) < 1e-7
integrated = quad(lambda t: np.exp(-np.sqrt(t)), 0, np.inf)[0]
assert abs(integrated - 2) < 1e-5

# ---- Test: first-order effect of spin diffusion, units C = D = 1 ----
# The unknown is u = r*m; m = 1 is held at the outer edge.
h, points, r_min, t_short = 0.002, 900, 0.07, 1e-5
r_grid = r_min + h * np.arange(1, points + 1)
r_edge = r_min + h * (points + 1)
values, vectors = eigh_tridiagonal(-2 / h**2 - r_grid**-6.0,
                                   np.full(points - 1, 1 / h**2))
source = np.zeros(points)
source[-1] = r_edge / h**2
u = vectors @ (np.exp(values * t_short) * (vectors.T @ r_grid)
               + np.expm1(values * t_short) / values * (vectors.T @ source))
u_direct = r_grid * np.exp(-t_short / r_grid**6)
extra_loss = 4 * np.pi * h * np.sum(r_grid * (u_direct - u))
direct_loss = 4 / 3 * np.pi**1.5 * np.sqrt(t_short)
diffusion_coefficient = 5 * gamma(5 / 6) / (2 * np.sqrt(np.pi))
diffusion_numeric = extra_loss / direct_loss / t_short**(2 / 3)
# tolerance: second order in D and the finite grid
assert abs(diffusion_numeric / diffusion_coefficient - 1) < 0.05

# ---- Worked example in three dimensions ----
C_eff = C0 / 9
tau = 1 / inverse_tau(C_eff, density, 3)
nodes, weights = np.polynomial.legendre.leggauss(400)
cosines, weights = (nodes + 1) / 2, weights / 2


def exponent_with_core(t):
    strength = C0 * cosines**2 * (1 - cosines**2)
    return density * np.sum(weights * core_integral(strength * t, closest, 3))


def local_slope(t):
    step = 0.01
    later = exponent_with_core(t * np.exp(step))
    earlier = exponent_with_core(t * np.exp(-step))
    return np.log(later / earlier) / (2 * step)


t_core = closest**6 / C0
initial_rate = density * 4 * np.pi / 3 * (2 / 15) * C0 / closest**3
t_early = 1e-4 * t_core
assert abs(exponent_with_core(t_early) / t_early / initial_rate - 1) < 1e-3
core_factor = np.exp(density * 4 * np.pi / 3 * closest**3)
late_ratio = np.exp(-exponent_with_core(tau) + 1)
assert abs((late_ratio - 1) / (core_factor - 1) - 1) < 0.03
assert abs(local_slope(0.01 * t_core) - 1) < 0.01
assert abs(local_slope(tau) - 0.5) < 0.01
D_limit = 0.1 / diffusion_coefficient * C_eff**(1 / 3) / tau**(2 / 3)

print(f"Nuclear gyromagnetic ratio: {gamma_I:.3e} rad/s/T")
print(f"Magnetic field: {field:.2f} T")
print(f"Electron correlation time: {tau_c:.2e} s")
print(f"Density of centres n: {density:.3f} nm^-3")
print(f"Closest distance a: {closest:.2f} nm")
print(f"Electron gyromagnetic ratio: {gamma_e:.6e} rad/s/T")
print(f"Dipolar coupling K: {K:.5e} rad nm^3/s")
print(f"omega*tau_c: {omega * tau_c:.2f} (no unit)")
print(f"Rate strength C0: {C0:.4f} nm^6/s")
print(f"Rate at 1 nm, 45 deg, formula: {rate_formula:.5f} s^-1")
print(f"Rate at 1 nm, 45 deg, Bloch equations: {rate_bloch:.5f} s^-1")
print(f"Average of |sin cos|: {root_average:.6f} (no unit)")
print(f"Average of sin^2 cos^2: {rate_average:.6f} (no unit)")
print(f"Error factor of averaging the rate first: "
      f"{rate_average / root_average**2:.4f} (no unit)")
print(f"C_eff: {C_eff:.5f} nm^6/s")
print(f"tau: {tau:.2f} s = {tau / 60:.3f} min")
print(f"Integrated deficit time 2*tau: {integrated * tau:.2f} s")
for d in (1, 2, 3):
    print(f"Sampled deficit at t=tau, d={d}: {sampled[d]:.4f} (no unit)")
print(f"Sampled deficit at t=tau, d=3, angular rate: "
      f"{angular_sampled:.4f} (no unit)")
print(f"Predicted deficit at t=tau: {np.exp(-1):.4f} (no unit)")
print(f"Fraction with rate below 1/tau, formula: {slow_formula:.4f} (no unit)")
print(f"Fraction with rate below 1/tau, sampled: {slow_sampled:.4f} (no unit)")
for multiple in (0.01, 0.1, 1.0, 4.0, 9.0):
    t = multiple * tau
    print(f"t={multiple:.2f} tau = {t:.2f} s: deficit {np.exp(-np.sqrt(multiple)):.5f}"
          f", with closest distance {np.exp(-exponent_with_core(t)):.5f} (no unit)")
print(f"Core time a^6/C0: {t_core:.4e} s")
print(f"Initial rate with closest distance: {initial_rate:.4f} s^-1")
print(f"Late-time factor exp(n V_3 a^3): {core_factor:.5f} (no unit)")
print(f"Deficit ratio with/without core at tau: {late_ratio:.5f} (no unit)")
for label, t in (("0.01 core time", 0.01 * t_core), ("core time", t_core),
                 ("100 core times", 100 * t_core), ("tau", tau)):
    print(f"Log slope of exponent at {label}: {local_slope(t):.4f} (no unit)")
print(f"Diffusion coefficient factor, formula: "
      f"{diffusion_coefficient:.4f} (no unit)")
print(f"Diffusion coefficient factor, numerical: "
      f"{diffusion_numeric:.4f} (no unit)")
print(f"D changing the exponent by 10% at tau (estimate): {D_limit:.3e} nm^2/s")
print("success")
```

Running it gives:

```
Nuclear gyromagnetic ratio: 5.000e+07 rad/s/T
Magnetic field: 1.00 T
Electron correlation time: 1.00e-06 s
Density of centres n: 0.010 nm^-3
Closest distance a: 0.50 nm
Electron gyromagnetic ratio: 1.760860e+11 rad/s/T
Dipolar coupling K: 9.28476e+04 rad nm^3/s
omega*tau_c: 50.00 (no unit)
Rate strength C0: 7.7555 nm^6/s
Rate at 1 nm, 45 deg, formula: 1.93888 s^-1
Rate at 1 nm, 45 deg, Bloch equations: 1.93888 s^-1
Average of |sin cos|: 0.333333 (no unit)
Average of sin^2 cos^2: 0.133333 (no unit)
Error factor of averaging the rate first: 1.2000 (no unit)
C_eff: 0.86172 nm^6/s
tau: 210.53 s = 3.509 min
Integrated deficit time 2*tau: 421.05 s
Sampled deficit at t=tau, d=1: 0.3688 (no unit)
Sampled deficit at t=tau, d=2: 0.3647 (no unit)
Sampled deficit at t=tau, d=3: 0.3709 (no unit)
Sampled deficit at t=tau, d=3, angular rate: 0.3704 (no unit)
Predicted deficit at t=tau: 0.3679 (no unit)
Fraction with rate below 1/tau, formula: 0.4795 (no unit)
Fraction with rate below 1/tau, sampled: 0.4813 (no unit)
t=0.01 tau = 2.11 s: deficit 0.90484, with closest distance 0.90952 (no unit)
t=0.10 tau = 21.05 s: deficit 0.72889, with closest distance 0.73270 (no unit)
t=1.00 tau = 210.53 s: deficit 0.36788, with closest distance 0.36981 (no unit)
t=4.00 tau = 842.10 s: deficit 0.13534, with closest distance 0.13605 (no unit)
t=9.00 tau = 1894.73 s: deficit 0.04979, with closest distance 0.05005 (no unit)
Core time a^6/C0: 2.0147e-03 s
Initial rate with closest distance: 0.3465 s^-1
Late-time factor exp(n V_3 a^3): 1.00525 (no unit)
Deficit ratio with/without core at tau: 1.00524 (no unit)
Log slope of exponent at 0.01 core time: 0.9997 (no unit)
Log slope of exponent at core time: 0.9698 (no unit)
Log slope of exponent at 100 core times: 0.5914 (no unit)
Log slope of exponent at tau: 0.5026 (no unit)
Diffusion coefficient factor, formula: 1.5921 (no unit)
Diffusion coefficient factor, numerical: 1.5891 (no unit)
D changing the exponent by 10% at tau (estimate): 1.689e-03 nm^2/s
success
```
